# Chemical expansion stress in a ceria grain under reduction

## Result

A spherical grain of radius $R$ loses oxygen through its surface, so oxygen vacancies enter it. Let $c(r,t)$ be their number density above a uniform starting value, and let $J$ be the number entering per unit area and time. Each added vacancy, with the accompanying change of cerium charge, enlarges the stress-free volume by $\Omega$. The linear eigenstrain is therefore $\Omega c/3$. Tension is positive, and the mean concentration inside radius $r$ is

$$\bar c(r)=\frac{3}{r^3}\int_0^r c(s)\,s^2\,ds .$$

For small strains, isotropic linear elasticity with constant Young's modulus $E$ and Poisson ratio $\nu$, and a traction-free surface, the radial and hoop stresses are

$$\sigma_r=\frac{2E\Omega}{9(1-\nu)}\left[\bar c(R)-\bar c(r)\right],\qquad
\sigma_t=\frac{E\Omega}{9(1-\nu)}\left[2\bar c(R)+\bar c(r)-3c(r)\right].$$

If $J$ and the diffusion coefficient $D$ are constant and stress does not affect diffusion, then at long times, $Dt/R^2\gg1$,

$$\sigma_r(0)=\sigma_t(0)=\sigma_0,\qquad \sigma_t(R)=-\sigma_0,\qquad
\sigma_0=\frac{E\Omega JR}{15D(1-\nu)} .$$

## Question

How do the centre stress and the surface hoop stress respond to each of these changes, made separately?

- **A.** The radius is doubled at the same flux $J$.
- **B.** The radius is doubled at the same rate of rise of the mean concentration.
- **C.** The temperature is raised from 700 K to 750 K at the same flux.
- **D.** The flux is reversed, so that a uniformly reduced grain takes up oxygen. Its starting vacancy content is large enough for the total concentration to stay positive.
- **E.** The stress is read early, at $t=$ 0.05 $R^2/D$ after the flux starts.

Cases A to D compare long-time states.

## Prediction by reasoning

**A.** The flux fixes the surface gradient at $J/D$. The same gradient scale extends over twice the distance, so the concentration differences double. Both stresses keep their signs and double.

**B.** Conservation gives $d\bar c(R)/dt=3J/R$. Keeping this rate while doubling $R$ requires twice the flux. Flux and radius each contribute a factor 2, so both stresses grow fourfold.

**C.** Let $D$ be thermally activated, with $E$, $\nu$ and $\Omega$ held fixed. Heating raises $D$, so a smaller gradient carries the same flux. Both stresses keep their signs and shrink by the ratio of the diffusion coefficients.

**D.** The concentration differences change sign. The centre goes into compression and the surface into hoop tension, with unchanged magnitudes.

**E.** At time $t$ the mean is $\bar c(R)=3Jt/R$. Since $c(0)\ge0$ for inward flux from a uniform start, the centre stress cannot exceed

$$\frac{2E\Omega}{9(1-\nu)}\,\frac{3Jt}{R}=10\,\frac{Dt}{R^2}\,\sigma_0 .$$

At the chosen time this bound is one half of $\sigma_0$. The surface compression is also below its long-time magnitude, because the transient sum in the proof subtracts positive terms.

## Prediction by calculation

The grain is modelled as isotropic. Its moduli are Hill means of the compiled CeO₂ constants $C_{11}=$ 403 GPa, $C_{12}=$ 105 GPa and $C_{44}=$ 60 GPa (source "Atomistic and experimental study on thermal conduc…", temperature not stated):

$$B=\frac{C_{11}+2C_{12}}3,\qquad G=\frac{G_V+G_R}2,$$

$$G_V=\frac{C_{11}-C_{12}+3C_{44}}5,\qquad
G_R=\frac{5(C_{11}-C_{12})C_{44}}{4C_{44}+3(C_{11}-C_{12})}.$$

With $E=9BG/(3B+G)$ and $\nu=E/(2G)-1$, the model has $E=$ 229 GPa and $\nu=$ 0.313.

The assumed parameters are $\Omega=$ 12 Å³, $D=$ 10⁻¹⁰ cm² s⁻¹ at 700 K, and an activation energy of 0.8 eV. The reference grain has $R=$ 500 nm and $J=$ 4 × 10¹⁴ cm⁻² s⁻¹. The long-time concentration difference between surface and centre is $JR/(2D)$. With four cerium ions per cubic cell and the compiled lattice constant 5.411 Å (Stimac 2024, room temperature presumed), this is 0.00396 vacancies per cerium ion.

In case C, $D$ rises by the factor 2.42. In case E, the reading time is 1.25 s. The model stresses are:

| Case | Centre stress (MPa) | Surface hoop stress (MPa) |
|---|---:|---:|
| Reference | 53.4 | −53.4 |
| A: double radius, same flux | 107 | −107 |
| B: double radius, same mean rate | 213 | −213 |
| C: higher temperature | 22.0 | −22.0 |
| D: reversed flux | −53.4 | 53.4 |
| E: early reading | 26.1 | −43.3 |

In case E the centre has reached the fraction 0.489 of its long-time stress, and the surface the fraction 0.811. The centre lags behind the surface.

## Proof

### Stress from concentration

For radial displacement $u$, the strains are $u'$ and $u/r$, and Hooke's law reads

$$\sigma_r=\frac{E\left[(1-\nu)u'+2\nu u/r-(1+\nu)\Omega c/3\right]}{(1+\nu)(1-2\nu)},$$

$$\sigma_t=\frac{E\left[\nu u'+u/r-(1+\nu)\Omega c/3\right]}{(1+\nu)(1-2\nu)}.$$

Equilibrium, $\sigma_r'+2(\sigma_r-\sigma_t)/r=0$, becomes

$$(1-\nu)\frac{d}{dr}\left[\frac1{r^2}\frac{d(r^2u)}{dr}\right]=(1+\nu)\frac{\Omega}{3}\frac{dc}{dr}.$$

Two integrations, with $u$ finite at the centre, give

$$u=\frac{(1+\nu)\Omega}{9(1-\nu)}\,r\,\bar c(r)+Ar .$$

The definition of $\bar c$ implies $r\bar c'=3(c-\bar c)$. Inserting $u$ in Hooke's law then cancels the local $c$ from the radial stress:

$$\sigma_r=-\frac{2E\Omega}{9(1-\nu)}\bar c(r)+\frac{EA}{1-2\nu}.$$

The condition $\sigma_r(R)=0$ fixes $A$ and yields the stated $\sigma_r$. Equilibrium in the form $\sigma_t=\sigma_r+r\sigma_r'/2$ yields the stated $\sigma_t$.

### Concentration from flux

The concentration obeys $\partial c/\partial t=D\nabla^2c$, with $D\,\partial c/\partial r=J$ at $r=R$ and $c=0$ at $t=0$. Put $x=r/R$ and $\tau=Dt/R^2$. The function

$$c_\infty=\frac{JR}{D}\left(3\tau+\frac{x^2}{2}-\frac3{10}\right)$$

satisfies the diffusion equation and the flux condition, and its mean is $3Jt/R$. The remainder $c-c_\infty$ has zero surface flux and zero mean. It is therefore a sum of the modes $\sin(\beta_nx)/x$, where $\beta_n$ are the positive roots of $\tan\beta=\beta$. Projecting the initial condition with weight $x^2$ gives

$$c=c_\infty-\frac{2JR}{D}\sum_{n\ge1}\frac{\sin(\beta_nx)}{\beta_n^2\,x\,\sin\beta_n}\,e^{-\beta_n^2\tau}.$$

The sum decays at long times, leaving $c_\infty$. For this profile,

$$\bar c(R)-\bar c(0)=\frac{3JR}{10D},\qquad c(R)-\bar c(R)=\frac{JR}{5D}.$$

Inserted in the stress formulas, these differences give $+\sigma_0$ at the centre and $-\sigma_0$ for the surface hoop stress.

At finite time the same insertion gives $\sigma_r(0)=f_c\sigma_0$ and $\sigma_t(R)=-f_s\sigma_0$, with

$$f_c=1+\frac{20}{3}\sum_{n\ge1}\frac{e^{-\beta_n^2\tau}}{\beta_n\sin\beta_n},\qquad
f_s=1-10\sum_{n\ge1}\frac{e^{-\beta_n^2\tau}}{\beta_n^2}.$$

The values for case E use the first four terms of each sum. Since the slowest mode decays as $e^{-\beta_1^2Dt/R^2}$, doubling the radius in cases A and B makes its decay time four times as long.